# The Child–Langmuir Law for a Collisionless Semiconductor Diode: test program

```python
"""
Child-Langmuir law for a collisionless semiconductor diode.
Result under test, in atomic units (e = hbar = m_e = 4 pi eps0 = 1):
    J = sqrt(2) kappa / (9 pi sqrt(m)) * V**1.5 / L**2
J: current density, kappa: relative permittivity, m: transport mass,
V: anode potential, L: length. Electrons start at rest at x = 0, where
the field is zero. phi(x) is the potential measured from the cathode.
The law is compared with direct numerical solutions of Poisson's equation.
The example is a Ge layer along [100]; its material values are rough.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import erfcx

# ---------- units ----------
pc = const.physical_constants
HARTREE_EV = pc["Hartree energy in eV"][0]
BOHR = pc["Bohr radius"][0]
TIME_AU = pc["atomic unit of time"][0]
SPEED_AU = BOHR / TIME_AU
CURRENT_AU = const.e / TIME_AU / BOHR**2          # A/m^2
KELVIN = const.k / const.e / HARTREE_EV           # hartree per kelvin

# ---------- example inputs (rough material values) ----------
volt, length_nm, temp_K = 0.03, 300.0, 4.2
kappa, m_long, m_trans = 16.0, 1.6, 0.08
optical_eV, gamma_eV, gap_eV = 0.037, 0.14, 0.7
deform_eV, mass_density, sound = 10.0, 5300.0, 5000.0
alpha_per_eV, donors_cm3 = 0.3, 1e13

V = volt / HARTREE_EV
L = length_nm * 1e-9 / BOHR
T = temp_K * KELVIN


# ---------- valleys of Ge ----------
valley_axes = np.array([[1, 1, 1], [1, 1, -1], [1, -1, 1], [1, -1, -1]])
valley_axes = valley_axes / math.sqrt(3)


def inverse_mass(axis, power=1.0):
    """Inverse mass tensor of an ellipsoidal valley, to a given power."""
    along = np.outer(axis, axis)
    return along / m_long**power + (np.eye(3) - along) / m_trans**power


x_dir = np.array([1.0, 0.0, 0.0])
responses = np.array([inverse_mass(a) @ x_dir for a in valley_axes])
m = 3 / (1 / m_long + 2 / m_trans)
assert np.allclose(responses[:, 0], 1 / m, rtol=1e-12)
assert np.allclose(responses.sum(axis=0)[1:], 0, atol=1e-10)
dir111 = np.ones(3) / math.sqrt(3)
inv111 = np.array([dir111 @ inverse_mass(a) @ dir111 for a in valley_axes])
ratio_111 = np.mean(np.sqrt(inv111)) * math.sqrt(m)


# ---------- direct solution of Poisson's equation ----------
def cold_slowness(mass):
    """Return 1/v as a function of potential for electrons from rest."""
    return lambda phi: math.sqrt(mass / (2 * phi))


def integrate_diode(J, volts, length, eps, slowness, field0=0.0):
    """Rows: phi, field, transit time, time integral of phi."""
    start = 1e-12 * volts       # small offset avoids division by zero

    def rhs(x, y):
        phi = max(y[0], start)
        s = slowness(phi)
        return [y[1], 4 * math.pi * J * s / eps, s, phi * s]

    sol = solve_ivp(rhs, (0, length), [start, field0, 0, 0],
                    method="DOP853", rtol=1e-9, atol=1e-26,
                    first_step=1e-10 * length,
                    t_eval=[length / 4, length / 2, length])
    assert sol.success
    return sol.y


def solve_current(volts, length, eps, slowness, field0=0.0):
    """Find J such that the computed anode potential equals volts."""
    scale = eps * volts / (4 * math.pi * length**2 * slowness(volts))

    def mismatch(r):
        y = integrate_diode(r * scale, volts, length, eps, slowness, field0)
        return y[0, -1] / volts - 1

    return scale * brentq(mismatch, 1e-3, 4, xtol=1e-9, rtol=1e-10)


def child_langmuir(volts, length, eps, mass):
    return (math.sqrt(2) * eps / (9 * math.pi * math.sqrt(mass))
            * volts**1.5 / length**2)


J_law = child_langmuir(V, L, kappa, m)
J_num = solve_current(V, L, kappa, cold_slowness(m))
assert abs(J_num / J_law - 1) < 1e-5

scalings = {}
for name, args in {"V": (2*V, L, kappa, m), "L": (V, 2*L, kappa, m),
                   "kappa": (V, L, 2*kappa, m),
                   "m": (V, L, kappa, 2*m)}.items():
    J_case = solve_current(*args[:3], cold_slowness(args[3]))
    assert abs(J_case / child_langmuir(*args) - 1) < 1e-5
    scalings[name] = math.log2(J_case / J_num)

# SI form checks the unit conversion
J_SI = (4 / 9 * kappa * const.epsilon_0
        * math.sqrt(2 * const.e / (m * const.m_e))
        * volt**1.5 / (length_nm * 1e-9)**2)
assert abs(J_law * CURRENT_AU / J_SI - 1) < 1e-6

# profile, anode field, transit time and time average of the potential
profile = integrate_diode(J_num, V, L, kappa, cold_slowness(m))
fractions = np.array([0.25, 0.5, 1.0])
assert np.allclose(profile[0], V * fractions**(4 / 3), rtol=1e-4)
v_end = math.sqrt(2 * V / m)
transit = 3 * L / v_end
assert abs(profile[1, -1] / (4 * V / (3 * L)) - 1) < 1e-4
assert abs(profile[2, -1] / transit - 1) < 1e-4
assert abs(profile[3, -1] / (V * transit / 5) - 1) < 1e-4

# an accelerating cathode field lowers the current
field_fractions = [0.3, 0.6, 0.9]
field_ratios = [solve_current(V, L, kappa, cold_slowness(m), f * V / L)
                / J_num for f in field_fractions]
assert 1 > field_ratios[0] > field_ratios[1] > field_ratios[2] > 0

# ---------- corrections from a general first integral ----------
nodes, weights = np.polynomial.legendre.leggauss(300)
z, wz = (nodes + 1) / 2, weights / 2              # phi = V z^4
y, wy = 3.5 * (nodes + 1), 3.5 * weights          # E / T = y^2


def current_ratio(G):
    """J / J_CL when G(phi) replaces sqrt(phi) in the first integral."""
    phi = V * z**4
    integral = np.sum(wz * 4 * V * z**3 / np.sqrt(G(phi)))
    return (0.75 * V**-0.75 * integral)**2


def spread_ratio(supply, temperature):
    """Ratio for a flux distribution supply(E/T) at a minimum at x = 0."""
    p = wy * 2 * y * supply(y**2)
    p = p / p.sum()

    def G(phi):
        eta = phi[:, None] / temperature
        return math.sqrt(temperature) * (
            (eta / (np.sqrt(eta + y**2) + y)) @ p)

    return current_ratio(G)


assert abs(current_ratio(np.sqrt) - 1) < 1e-8


def maxwell(s):
    return np.exp(-s)


def thermal_slowness(phi):
    return math.sqrt(m * math.pi / (2 * T)) * erfcx(math.sqrt(phi / T))


ratio_maxwell = spread_ratio(maxwell, T)
J_thermal = solve_current(V, L, kappa, thermal_slowness)
assert abs(J_thermal / J_num / ratio_maxwell - 1) < 1e-4
assert ratio_maxwell > 1
ratio_77 = spread_ratio(maxwell, 77 * KELVIN)

# Fermi statistics: chemical potential zeta*T, measured from the minimum
m_area = m_trans * math.sqrt(m_long / m)
flux_unit = 4 * m_area * T**2 / (2 * math.pi**2)


def fermi_integral(zeta):
    return np.sum(wy * 2 * y * np.log1p(np.exp(zeta - y**2)))


def fermi_ratio(zeta):
    return spread_ratio(lambda s: np.log1p(np.exp(zeta - s)), T)


zeta = brentq(lambda q: flux_unit * fermi_integral(q)
              - J_law * fermi_ratio(q), -10, 5)
ratio_fermi = fermi_ratio(zeta)
occupation = 1 / (1 + math.exp(-zeta))

# supply flux from an explicit sum over the wave vectors of one valley
# (q is the wave vector scaled so that E/T = q^2/2)
q = np.linspace(-7, 7, 91)
step = q[1] - q[0]
qx, qy, qz = np.meshgrid(q, q, q, indexing="ij")
row = inverse_mass(valley_axes[0], 0.5)[0]
vx = row[0] * qx + row[1] * qy + row[2] * qz
occ = 1 / (np.exp((qx**2 + qy**2 + qz**2) / 2 - zeta) + 1)
flux_sum = (2 / (2 * math.pi)**3 * m_trans * math.sqrt(m_long) * T**2
            * np.sum(np.maximum(vx, 0) * occ) * step**3)
# tolerance: the half-space edge limits the accuracy of the grid sum
assert abs(4 * flux_sum / (flux_unit * fermi_integral(zeta)) - 1) < 0.01

# nonparabolic band: E (1 + alpha E) = k^2 / (2 m)
alpha = alpha_per_eV * HARTREE_EV
ratio_band = current_ratio(lambda p: np.sqrt(p * (1 + alpha * p)))


def band_slowness(phi):
    return ((1 + 2 * alpha * phi)
            / math.sqrt(2 * phi * (1 + alpha * phi) / m))


J_band = solve_current(V, L, kappa, band_slowness)
assert abs(J_band / J_num / ratio_band - 1) < 1e-5

# ---------- spontaneous acoustic-phonon emission ----------
# rough estimate: isotropic valley, one scalar deformation potential
m_dos = (m_long * m_trans**2)**(1 / 3)
Xi = deform_eV / HARTREE_EV
rho = mass_density * BOHR**3 / const.m_e
c_s = sound / SPEED_AU
k_dos = math.sqrt(2 * m_dos * V)
rate_elastic = 2 * Xi**2 * m_dos * k_dos**2 / (3 * math.pi * rho * c_s)

rate_full = 0.0
for cosine, weight in zip(*np.polynomial.legendre.leggauss(60)):
    def phonon_q(kf):
        return math.sqrt(k_dos**2 + kf**2 - 2 * k_dos * kf * cosine)

    def energy_gap(kf):
        return (kf**2 - k_dos**2) / (2 * m_dos) + c_s * phonon_q(kf)

    kf = brentq(energy_gap, k_dos / 2, k_dos, xtol=1e-15)
    qf = phonon_q(kf)
    slope = kf / m_dos + c_s * (kf - k_dos * cosine) / qf
    rate_full += (weight * kf**2 * Xi**2 * qf
                  / (2 * rho * c_s) / slope / (2 * math.pi))
# the elastic formula omits the small energy carried off by the phonon
assert 0.9 < rate_full / rate_elastic < 1.0
emissions = rate_elastic * transit / 5

# ---------- remaining estimates ----------
mean_density = kappa * profile[1, -1] / (4 * math.pi * L)
density_cm3 = 1 / (BOHR * 100)**3
donor_ratio = donors_cm3 / (mean_density * density_cm3)
k_end = math.sqrt(2 * m * V)
x_quantum = brentq(lambda x: k_end * (x / L)**(2 / 3) * x - 1, 1e-6*L, L)
phi_quantum = volt * (x_quantum / L)**(4 / 3)
assert volt < optical_eV < gamma_eV < gap_eV
nm = BOHR * 1e9
ps = TIME_AU * 1e12

# ---------- output ----------
print("INPUTS (rough Ge values)")
print(f"voltage {volt:.3f} V; length {length_nm:.0f} nm; "
      f"temperature {temp_K:.1f} K")
print(f"relative permittivity {kappa:.1f}")
print(f"valley masses: long {m_long:.2f} m_e, trans {m_trans:.2f} m_e")
print(f"optical phonon {optical_eV:.3f} eV; Gamma valley above L "
      f"{gamma_eV:.2f} eV; gap {gap_eV:.1f} eV")
print(f"deformation potential {deform_eV:.1f} eV; "
      f"mass density {mass_density/1000:.1f} g/cm3; sound {sound:.0f} m/s")
print(f"nonparabolicity {alpha_per_eV:.1f} 1/eV; "
      f"donors {donors_cm3:.1e} cm^-3")
print("MAIN RESULT")
print(f"transport mass along [100] {m:.4f} m_e")
print(f"V = {V:.5e} hartree; L = {L:.2f} bohr")
print(f"J from law {J_law:.5e} a.u. = {J_SI/1e4:.2f} A/cm2")
print(f"J from Poisson solution {J_num*CURRENT_AU/1e4:.2f} A/cm2")
print(f"relative difference {abs(J_num/J_law-1):.1e}")
for name, value in scalings.items():
    print(f"numerical exponent of J in {name}: {value:.5f}")
print("PROFILE (numerical): x nm, phi V, speed 1e7 cm/s, n cm^-3")
for f, phi in zip(fractions, profile[0]):
    v = math.sqrt(2 * phi / m)
    print(f"{f*length_nm:6.1f} {phi*HARTREE_EV:.5f} "
          f"{v*SPEED_AU*100/1e7:.3f} {J_num/v*density_cm3:.3e}")
print(f"anode field {profile[1,-1]*HARTREE_EV/BOHR*1e-8:.5f} MV/cm")
print(f"transit time {profile[2,-1]*ps:.3f} ps")
print("CATHODE FIELD / (V/L), J / J_CL")
for f, r in zip(field_fractions, field_ratios):
    print(f"{f:.1f} {r:.4f}")
print("NEGLECTED EFFECTS")
print(f"V/(kT) at {temp_K:.1f} K: {V/T:.2f}")
print(f"J/J_CL, Maxwell spread, {temp_K:.1f} K: {ratio_maxwell:.4f}")
print(f"J/J_CL, Fermi spread, {temp_K:.1f} K: {ratio_fermi:.4f}")
print(f"J with Fermi spread, minimum at cathode {ratio_fermi*J_SI/1e4:.2f} A/cm2")
print(f"chemical potential / kT at minimum {zeta:.3f}; "
      f"occupation {occupation:.3f}")
print(f"J/J_CL, Maxwell spread, 77 K: {ratio_77:.4f}")
print(f"density-of-states mass per valley {m_dos:.4f} m_e")
print(f"acoustic emission rate at anode, isotropic valley {rate_elastic/ps:.4f} 1/ps")
print(f"energy-conserving / elastic rate {rate_full/rate_elastic:.4f}")
print(f"mean acoustic emissions per transit, isotropic valley {emissions:.4f}")
print(f"J/J_CL, nonparabolic band {ratio_band:.5f}")
print(f"J[111]/J[100], equal valley densities {ratio_111:.4f}")
print(f"mean injected density {mean_density*density_cm3:.3e} cm^-3")
print(f"donor charge / injected charge {donor_ratio:.4f}")
print(f"anode de Broglie wavelength {2*math.pi/k_end*nm:.2f} nm")
print(f"kx = 1 at x = {x_quantum*nm:.2f} nm, phi = {phi_quantum:.6f} V")
print("ALL CHECKS PASSED")
```

Output:

```
INPUTS (rough Ge values)
voltage 0.030 V; length 300 nm; temperature 4.2 K
relative permittivity 16.0
valley masses: long 1.60 m_e, trans 0.08 m_e
optical phonon 0.037 eV; Gamma valley above L 0.14 eV; gap 0.7 eV
deformation potential 10.0 eV; mass density 5.3 g/cm3; sound 5000 m/s
nonparabolicity 0.3 1/eV; donors 1.0e+13 cm^-3
MAIN RESULT
transport mass along [100] 0.1171 m_e
V = 1.10248e-03 hartree; L = 5669.18 bohr
J from law 2.66397e-12 a.u. = 630.12 A/cm2
J from Poisson solution 630.12 A/cm2
relative difference 3.0e-06
numerical exponent of J in V: 1.50000
numerical exponent of J in L: -2.00000
numerical exponent of J in kappa: 1.00000
numerical exponent of J in m: -0.50000
PROFILE (numerical): x nm, phi V, speed 1e7 cm/s, n cm^-3
  75.0 0.00472 1.191 3.301e+14
 150.0 0.01191 1.891 2.079e+14
 300.0 0.03000 3.002 1.310e+14
anode field 0.00133 MV/cm
transit time 2.998 ps
CATHODE FIELD / (V/L), J / J_CL
0.3 0.8791
0.6 0.5837
0.9 0.1634
NEGLECTED EFFECTS
V/(kT) at 4.2 K: 82.89
J/J_CL, Maxwell spread, 4.2 K: 1.2765
J/J_CL, Fermi spread, 4.2 K: 1.2833
J with Fermi spread, minimum at cathode 808.62 A/cm2
chemical potential / kT at minimum -1.053; occupation 0.259
J/J_CL, Maxwell spread, 77 K: 2.1772
density-of-states mass per valley 0.2172 m_e
acoustic emission rate at anode, isotropic valley 0.0625 1/ps
energy-conserving / elastic rate 0.9335
mean acoustic emissions per transit, isotropic valley 0.0375
J/J_CL, nonparabolic band 0.99808
J[111]/J[100], equal valley densities 0.9257
mean injected density 3.930e+14 cm^-3
donor charge / injected charge 0.0254
anode de Broglie wavelength 20.69 nm
kx = 1 at x = 20.02 nm, phi = 0.000812 V
ALL CHECKS PASSED
```
